# Inferring the c-axis Born charge of GaN from A1 phonons

**Question**

I am trying to extract the Born effective charge of gallium along the c axis of wurtzite GaN. My data are an A1(TO) phonon at 532 cm⁻¹, an A1(LO) phonon at 734 cm⁻¹, a high-frequency permittivity of 5.3 along c, and a volume of 0.0228 nm³ per Ga–N formula unit.

I know that the LO–TO splitting comes from the electric field of the vibrating charges, so I wrote down one oscillator with the Ga–N reduced mass. The primitive cell has four atoms, so I used the cell volume, 0.0456 nm³, and got a charge of 3.83. That looks large to me. The formula also gives a static permittivity of 10.09, which seems sensible, so I cannot find the fault.

Why may four atoms be treated as one oscillator at all, which volume belongs in the formula, and how far can I trust the result if my sample is doped?

**Answer**

Your oscillator is right, but you combined the volume of two Ga–N pairs with the charge and mass of one. The static permittivity cannot reveal this, for a reason that appears below.

I use atomic units in the algebra, so \(e=\hbar=m_e=1\) and \(D=E+4\pi P\). The lattice is harmonic, the cell shape is fixed, and there are at first no free carriers.

**Why one oscillator is enough**

At long wavelength, with the wavevector along c or perpendicular to it, the threefold axis separates motion along c from motion in the basal plane. (For an oblique wavevector the macroscopic field mixes the two, and such modes must not be used here.) Four coordinates remain: \(g_1,g_2\) for the two Ga atoms and \(n_1,n_2\) for the two N atoms. The screw operation exchanges the two Ga atoms and also the two N atoms, so each mode can be chosen even or odd under this exchange.

- Odd modes have \(g_2=-g_1\) and \(n_2=-n_1\). Their dipoles cancel. These are the two B1 modes, and a macroscopic field does not act on them.
- Even modes have \(g_1=g_2=g\) and \(n_1=n_2=n\). Each sublattice moves rigidly.

A uniform translation costs no energy, so the energy of the even motion depends only on \(w=g-n\). One even mode is that translation. The other is the A1 optical mode, whatever the individual force constants are.

Let \(Z\) be the Born charge of Ga: the change of cell dipole per displacement of a Ga sublattice atom, at zero macroscopic field. Translating the whole neutral crystal produces no polarization, so N has charge \(-Z\). Per formula unit of volume \(V\), the energy at given field is

\[
F=\tfrac12Kw^2-ZwE-\frac{V(\varepsilon_\infty-1)}{8\pi}E^2 .
\]

The last term is the electronic response with the ions held still. One function supplies both the polarization and the force:

\[
P=-\frac1V\frac{\partial F}{\partial E}
=\frac{Zw}{V}+\frac{\varepsilon_\infty-1}{4\pi}E,
\qquad
-\frac{\partial F}{\partial w}=-Kw+ZE .
\]

This is why the charge that creates polarization also measures the force in a macroscopic field. The forces on Ga and N are opposite:

\[
m_{\rm Ga}\ddot g=-Kw+ZE,\qquad
m_{\rm N}\ddot n=Kw-ZE .
\]

Divide each equation by its mass and subtract the second from the first:

\[
\ddot w=\left(\frac1{m_{\rm Ga}}+\frac1{m_{\rm N}}\right)(-Kw+ZE),
\]

or

\[
\mu\ddot w=-Kw+ZE,\qquad
\frac1\mu=\frac1{m_{\rm Ga}}+\frac1{m_{\rm N}} .
\]

**The two phonon frequencies**

For the TO mode the atoms move along c while the wavevector is perpendicular to c. If the wavevector is large compared with \(\omega/c_{\rm light}\), but small compared with the Brillouin zone, the macroscopic field along c vanishes. Hence

\[
\mu\omega_{\rm TO}^2=K .
\]

For the LO mode the wavevector is along c too. Without free charge, \(\nabla\cdot D=0\), so the oscillating \(D\) along the wavevector is zero:

\[
0=E+4\pi P
=\varepsilon_\infty E+\frac{4\pi Zw}{V},
\qquad
E=-\frac{4\pi Zw}{\varepsilon_\infty V}.
\]

The field opposes the displacement. Inserting it in the equation of motion gives

\[
\mu\ddot w=-\left(K+\frac{4\pi Z^2}{\varepsilon_\infty V}\right)w,
\qquad
\mu\omega_{\rm LO}^2=K+\frac{4\pi Z^2}{\varepsilon_\infty V}.
\]

Subtract the TO result to remove the unknown \(K\), then solve for the charge:

\[
\mu(\omega_{\rm LO}^2-\omega_{\rm TO}^2)
=\frac{4\pi Z^2}{\varepsilon_\infty V},
\]

\[
\boxed{Z^2=\frac{\varepsilon_\infty\mu V}{4\pi}
(\omega_{\rm LO}^2-\omega_{\rm TO}^2)} .
\]

Equal frequencies would mean \(Z=0\). At fixed charge, a larger \(\varepsilon_\infty\) screens the field and reduces the splitting. Since \(Z\) enters squared, the frequencies give its magnitude but not its sign. Taking Ga as positive uses the separate knowledge that it is the cation.

**Where the factor of √2 came from**

You may use the whole cell, provided that everything refers to the whole cell. Its volume is \(2V\), its two pairs carry charge \(2Z\) per relative displacement, and their combined reduced mass is \(2\mu\). Then

\[
\frac{4\pi(2Z)^2}{\varepsilon_\infty(2\mu)(2V)}
=\frac{4\pi Z^2}{\varepsilon_\infty\mu V},
\]

which is the previous splitting. Using \(2V\) with one pair doubles \(Z^2\) and multiplies \(Z\) by \(\sqrt2\).

**The numbers**

The phonon energies are 0.06596 and 0.09100 eV, and \(V=22.8\) Å³. With mean atomic masses of 69.723 u and 14.007 u,

\[
\mu=\frac{69.723\times14.007}{69.723+14.007}\ {\rm u}
=11.664\ {\rm u}.
\]

It is convenient to turn each frequency into a force constant, \(\mu\omega^2\), with \(\omega\) equal to the phonon energy divided by \(\hbar\). This gives 12.140 eV/Å² for TO and 23.109 eV/Å² for LO. The field therefore adds

\[
23.109-12.140=10.969\ {\rm eV/\mathring{A}^2}.
\]

In these units the squared elementary charge of the atomic-unit formula becomes the Coulomb constant \(e^2/(4\pi\varepsilon_0)=14.3996\) eV Å. Thus

\[
Z^2=\frac{10.969\times5.3\times22.8}
{4\pi\times14.3996}=7.325,
\qquad |Z|=2.706 .
\]

The c-axis Born charge is about 2.7 elementary charges, or \(4.34\times10^{-19}\) C. Your 3.83 is this value times \(\sqrt2\). The result is a dynamical charge: it includes the electronic polarization that accompanies atomic motion, and it is not a count of electrons residing on Ga.

**Why the permittivity did not expose the error**

In a static field, the force balance gives \(w=ZE/K\). Put this into \(P\), and use \(\varepsilon_s=1+4\pi P/E\):

\[
\varepsilon_s=\varepsilon_\infty+\frac{4\pi Z^2}{KV}.
\]

The splitting formula gives \(4\pi Z^2/V=\varepsilon_\infty\mu(\omega_{\rm LO}^2-\omega_{\rm TO}^2)\), while \(K=\mu\omega_{\rm TO}^2\). Therefore

\[
\varepsilon_s=\varepsilon_\infty
\left(1+\frac{\omega_{\rm LO}^2-\omega_{\rm TO}^2}
{\omega_{\rm TO}^2}\right)
=\varepsilon_\infty\frac{\omega_{\rm LO}^2}{\omega_{\rm TO}^2}
=10.09 .
\]

Volume, mass and charge have all cancelled. Comparing this number with a measured permittivity at fixed strain tests the frequencies and \(\varepsilon_\infty\), but cannot detect a wrong volume in the charge calculation.

**How accurate is 2.7?**

Take the logarithm of the boxed formula and differentiate, holding the masses fixed:

\[
\frac{\delta Z}{Z}=
\frac{\omega_{\rm LO}\delta\omega_{\rm LO}
-\omega_{\rm TO}\delta\omega_{\rm TO}}
{\omega_{\rm LO}^2-\omega_{\rm TO}^2}
+\frac{\delta\varepsilon_\infty}{2\varepsilon_\infty}
+\frac{\delta V}{2V}.
\]

Suppose the errors are 0.0001 eV in each phonon energy, 0.1 in \(\varepsilon_\infty\) and 0.1 Å³ in \(V\). They change \(Z\) by 0.17% (TO), 0.23% (LO), 0.94% and 0.22%, respectively. If independent, they combine to 1.0%, so \(|Z|=2.71\pm0.03\) for these assumed errors. The permittivity dominates, and the error bar is only as good as that assumption: \(\varepsilon_\infty=5.8\) in place of 5.3 would give 2.83.

**What doping changes**

Free electrons also respond to the longitudinal field. For density \(n\) and effective mass \(m^*\), neglect collisions and the dependence of their response on wavevector. An electron displacement \(x_e\) obeys \(m^*\ddot x_e=-E\), so at frequency \(\omega\)

\[
x_e=\frac{E}{m^*\omega^2},\qquad
P_e=-nx_e=-\frac{nE}{m^*\omega^2}.
\]

The lattice displacement is \(w=ZE/[\mu(\omega_{\rm TO}^2-\omega^2)]\). Including both responses in \(D=0\), and dividing by \(\varepsilon_\infty E\), gives

\[
1+\frac{\omega_{\rm LO}^2-\omega_{\rm TO}^2}
{\omega_{\rm TO}^2-\omega^2}
-\frac{\omega_p^2}{\omega^2}=0,
\qquad
\omega_p^2=\frac{4\pi n}{\varepsilon_\infty m^*}.
\]

The first two terms combine to \((\omega_{\rm LO}^2-\omega^2)/(\omega_{\rm TO}^2-\omega^2)\). Here \(\omega_{\rm LO}\) still means the carrier-free frequency. Multiplying out, with \(X=\omega^2\),

\[
X^2-(\omega_{\rm LO}^2+\omega_p^2)X
+\omega_p^2\omega_{\rm TO}^2=0 .
\]

At \(X=\omega_{\rm LO}^2\) the left side equals \(-\omega_p^2(\omega_{\rm LO}^2-\omega_{\rm TO}^2)<0\). The upper root therefore lies above \(\omega_{\rm LO}^2\), and mistaking it for the bare LO phonon overestimates the charge.

With a rough electron mass of 0.20 \(m_e\) and collisions still neglected, the result is:

- At \(10^{16}\) cm⁻³ the upper mode is at 0.09104 eV and the apparent charge is 2.709, an error of 0.08%.
- At \(10^{18}\) cm⁻³ it is at 0.09461 eV and the apparent charge is 2.93, an error of 8.2%.

The error grows roughly in proportion to the density and reaches the 1% level near \(1.3\times10^{17}\) cm⁻³; electron densities well below that are harmless at the accuracy discussed here. Collisions reduce the shift: at \(10^{18}\) cm⁻³ a Drude damping that corresponds to a mobility of 100 cm²/(V s) lowers the error from 8.2% to about 6%. These numbers are for n-type material; heavier, less mobile holes shift the mode much less. For the heavier doping, fit the coupled modes or use a less doped sample.

**Beside a real GaN power diode**

Your inputs are typical of GaN, and \(10^{16}\) cm⁻³ is a reasonable rough doping for a drift layer. In the unbiased layer these carriers change the inferred charge by only about 0.08%, as found above; under reverse bias the part of the layer that carries the high field is depleted. At an internal field of 1 MV/cm, which is 0.01 V/Å, the sublattices shift by

\[
w=\frac{2.706\times0.01}{12.140}\ {\rm\mathring{A}}
=0.0022\ {\rm\mathring{A}} .
\]

This is about 0.1% of a rough 1.95 Å bond and gives a lattice polarization of 0.42 µC/cm², in addition to any spontaneous polarization. The field is one third of a rough 3 MV/cm breakdown field; breakdown itself lies outside this model. A real layer can also strain. If it is free to expand along c but clamped sideways, zero vertical stress gives a strain \(e_{33}E/C_{33}\) and an extra polarization \(e_{33}^2E/C_{33}\). Rough values of 0.7 C/m² and 400 GPa make this 2.9% of the fixed-strain lattice polarization. The share goes as \(e_{33}^2\), so 1.0 C/m² would make it 5.9%.

The effect of temperature on the inferred charge depends on how each mode softens. If both soften by an assumed 0.0004 eV at 400 K, with the other inputs held fixed, the two changes partly cancel and the inferred \(Z\) falls by 0.26%. If only the LO mode softened by this amount, the error formula above would give a fall of about 0.9%. Choosing the wrong LO line matters more: a rough E1(LO) energy of 0.0919 eV in place of A1(LO) would give 2.76.

The one-oscillator argument itself needs all cation sites to be equivalent, and all anion sites likewise. It fails in an alloy or a short-period superlattice, where the cations differ. A superlattice with an odd number of bilayers per period, such as one GaN and two AlN bilayers, still has a screw axis, but its larger cell holds inequivalent sites. Several modes along c may then carry dipoles, and one LO–TO pair no longer determines one charge. The remaining values are in the numerical output below.

## Values computed for the example and the checks

```
Input A1 TO: 532 cm^-1 = 0.06596 eV
Input A1 LO: 734 cm^-1 = 0.09100 eV
Input eps_inf along c: 5.3 (dimensionless)
Input formula volume: 0.0228 nm^3 = 22.8 A^3
Mean mass Ga: 69.723 u
Mean mass N: 14.007 u
Reduced mass: 11.6638 u
Coulomb constant e^2/(4 pi eps0): 14.3996 eV A
TO force constant: 12.140 eV/A^2
LO force constant: 23.109 eV/A^2
Added longitudinal stiffness: 10.969 eV/A^2
Born charge squared: 7.325 e^2
Born charge: 2.706 e = 4.336e-19 C
Wrong charge, cell volume with one pair: 3.828 e
Static permittivity, fixed strain: 10.09 (dimensionless)
Applied drift-layer field: 1.0 MV/cm
Relative sublattice shift: 0.00223 A
Lattice polarization: 0.424 uC/cm2
Shift / rough 1.95 A bond: 0.114 percent
Assumed error of each phonon energy: 0.0001 eV
Assumed error of eps_inf: 0.1 (dimensionless)
Assumed error of volume: 0.1 A^3
Charge change for +TO error: -0.17 percent
Charge change for +LO error: +0.23 percent
Charge change for +eps_inf error: +0.94 percent
Charge change for +volume error: +0.22 percent
Independent errors combined: 1.01 percent
Combined charge uncertainty: 0.027 e
Rough electron mass: 0.20 m_e
Carrier density: 1e+16 cm^-3
  Screened plasmon energy: 0.00361 eV
  Upper coupled mode: 0.09104 eV
  Apparent charge: 2.709 e; error 0.08 percent
Carrier density: 1e+18 cm^-3
  Screened plasmon energy: 0.03607 eV
  Upper coupled mode: 0.09461 eV
  Apparent charge: 2.928 e; error 8.17 percent
Temperature of use: 400 K
Rough softening of both modes: 0.0004 eV
Charge change if softening is ignored in data: -0.26 percent
Rough E1 LO energy: 0.0919 eV
Charge if E1 LO is used by mistake: 2.762 e
Backscattered light: 500 nm, rough index 2.4
TO lowering at this wavevector: 4.85e-06 eV
Rough piezoelectric coefficient: 0.7 C/m^2
Rough elastic constant C33: 400 GPa
Strain / fixed-strain lattice polarization: 2.9 percent
Rough breakdown field: 3.0 MV/cm
Applied / breakdown field: 0.33
```
